# Partial-wave electronic pressure in the atomic-sphere approximation: a numerical check

```python
# RESULT UNDER TEST: the l-resolved electronic pressure of an atomic sphere,
#   3 P Omega = sum_l (hbar^2/2m) S R_l(S)^2
#               * [(D_l-l)(D_l+l+1) + (2m/hbar^2) S^2 K_l],
# S: sphere radius; Omega: sphere volume; R_l: normalised radial wave;
# D_l = S R_l'(S)/R_l(S); K_l: local kinetic energy E-V_l(S).
# For self-consistent electrons, mu_xc in V_l(S) is replaced by eps_xc.
# Energies are in eV and lengths in nm throughout.
import numpy as np
from functools import lru_cache
from math import comb
from mpmath import polylog
from numpy.polynomial.legendre import leggauss, legvander
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import erf, erfc, eval_jacobi, eval_legendre

PI = np.pi
KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
E2 = const.e / (4 * PI * const.epsilon_0) * 1e9
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE = E2 / BOHR
REST = const.m_e * const.c**2 / const.e
GPA = const.e * 1e27 / 1e9

# Gauss-Legendre grid on x=r/S and a spectral cumulative-integral matrix.
NQ = 90
NODE, WEIGHT = leggauss(NQ)
X, WX = (NODE + 1) / 2, WEIGHT / 2
LEG = legvander(NODE, NQ)
ORDER = np.arange(NQ)
TO_COEF = ((2 * ORDER + 1) / 2)[:, None] * LEG[:, :NQ].T * WEIGHT
PRIMITIVE = np.empty((NQ, NQ))
PRIMITIVE[:, 0] = NODE + 1
for k in range(1, NQ):
    PRIMITIVE[:, k] = (LEG[:, k + 1] - LEG[:, k - 1]) / (2 * k + 1)
CUMULATE = 0.5 * PRIMITIVE @ TO_COEF


@lru_cache(None)
def basis(l, nb):
    """Orthonormal polynomials times x^l, surface values, kinetic matrix."""
    b = 2 * l + 2
    phi, dphi, edge = [], [], []
    for j in range(nb):
        norm = np.sqrt(2 * j + b + 1)
        p = eval_jacobi(j, 0, b, NODE)
        dp = np.zeros(NQ)
        if j > 0:
            dp = (j + b + 1) * eval_jacobi(j - 1, 1, b + 1, NODE)
        phi.append(norm * X**l * p)
        dphi.append(norm * (l * X**(l - 1.0) * p + X**l * dp))
        edge.append(norm)
    phi, dphi, edge = np.array(phi), np.array(dphi), np.array(edge)
    kinetic = (dphi * WX * X**2) @ dphi.T
    kinetic += l * (l + 1) * (phi * WX) @ phi.T
    return phi, edge, kinetic


def channel_matrix(l, S, potential, nb):
    phi, _, kinetic = basis(l, nb)
    return KIN / S**2 * kinetic + (phi * (WX * X**2 * potential)) @ phi.T


def confined_level(l, D, S, matrix, nb, index=0):
    """Energy, R(S)^2 and R(r)^2 for fixed logarithmic derivative D."""
    phi, edge, _ = basis(l, nb)
    energy, vectors = np.linalg.eigh(
        matrix - KIN / S**2 * D * np.outer(edge, edge))
    c = vectors[:, index]
    return energy[index], (c @ edge)**2 / S**3, (c @ phi)**2 / S**3


def surface_formula(l, D, S, amp2, local_kinetic):
    """The derived value of 3 P Omega for one partial wave."""
    return KIN * S * amp2 * ((D - l) * (D + l + 1)
                             + S**2 * local_kinetic / KIN)


def derivative(f, x, h):
    return (f(x - 2*h) - 8*f(x - h) + 8*f(x + h) - f(x + 2*h)) / (12*h)


def well(r):
    return -20.0 * np.exp(-(r / 0.08)**2)


def integrate_wave(l, E, S):
    """D(E,S), and integral of u^2 divided by u(S)^2, from the ODE."""
    r0 = 1e-4
    q = (well(r0) - E) / KIN / (2 * (2 * l + 3))
    start = [1 + q * r0**2,
             ((l + 1) + (l + 3) * q * r0**2) / r0, r0 / (2 * l + 3)]

    def rhs(r, y):
        return [y[1], (l*(l + 1)/r**2 + (well(r) - E)/KIN) * y[0], y[0]**2]

    sol = solve_ivp(rhs, (r0, S), start, method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert sol.success
    u, du, norm = sol.y[:, -1]
    return S * du / u - 1, norm / u**2


# Both derivatives of D are checked against numerical radial integration.
S0, NB = 0.15, 24
for l in range(4):
    E = 3.0
    D, norm_ratio = integrate_wave(l, E, S0)
    dD_dE = derivative(lambda e: integrate_wave(l, e, S0)[0], E, 0.02)
    dD_dS = derivative(lambda s: integrate_wave(l, E, s)[0], S0, 0.0005)
    predicted_E = -S0 * norm_ratio / KIN
    predicted_S = -((D-l)*(D+l+1) + S0**2*(E-well(S0))/KIN) / S0
    assert abs(dD_dE - predicted_E) < 1e-5 * (1 + abs(predicted_E))
    assert abs(dD_dS - predicted_S) < 1e-5 * (1 + abs(predicted_S))

print(f"hbar^2/2m = {KIN:.6f} eV nm^2; e^2 = {E2:.6f} eV nm")
print("Frozen well -20 exp[-(r/0.08 nm)^2] eV, S=0.15 nm")
print("l, D, level: E (eV), 3P Omega formula / difference (eV)")
for l, D, index in [(0, 0, 0), (0, -1, 1), (1, -2, 0),
                    (2, 0, 0), (2, -3, 0), (2, -50, 0), (3, 1, 0)]:
    def frozen_energy(s):
        return confined_level(l, D, s,
                              channel_matrix(l, s, well(s*X), NB),
                              NB, index)[0]
    E, amp2, _ = confined_level(
        l, D, S0, channel_matrix(l, S0, well(S0*X), NB), NB, index)
    formula = surface_formula(l, D, S0, amp2, E - well(S0))
    numerical = -S0 * derivative(frozen_energy, S0, 0.004*S0)
    assert abs(formula - numerical) < 2e-6 * (1 + abs(formula))
    print(f"{l}, {D:3d}, {index}: {E:9.4f}, {formula:10.5f} / "
          f"{numerical:10.5f}")
    # In an empty sphere the surface formula must reproduce twice the energy.
    E, amp2, _ = confined_level(
        l, D, S0, channel_matrix(l, S0, np.zeros(NQ), NB), NB, index)
    assert abs(surface_formula(l, D, S0, amp2, E) - 2*E) < 2e-6*(1+abs(E))

# A chain of touching spheres gives explicit, scale-invariant s-p-d coupling.
PHASE, RATIO = 1.1, 0.5
for source in range(3):
    for side in (1, -1):
        r, angle = 0.3, 0.7
        z, rho = r*np.cos(angle), r*np.sin(angle)
        distance = np.hypot(rho, z - side)
        direct = (eval_legendre(source, (z-side)/distance)
                  / distance**(source+1))
        series = sum(((-1)**source if side == 1 else (-1)**l)
                     * comb(l+source, l) * r**l
                     * eval_legendre(l, np.cos(angle)) for l in range(70))
        assert abs(direct - series) < 1e-10

TAIL = np.empty((3, 3), complex)
for l in range(3):
    for source in range(3):
        power = l + source + 1
        lattice = complex(polylog(power, complex(np.exp(1j*PHASE))))
        TAIL[l, source] = (np.sqrt((2*source+1)/(2*l+1))
                           * comb(l+source, l) * RATIO**power
                           * ((-1)**source*lattice
                              + (-1)**l*np.conj(lattice)))
LVAL = np.arange(3)
COUPLING = ((np.diag(LVAL) @ TAIL - np.diag(LVAL+1))
            @ np.linalg.inv(TAIL + np.eye(3)))
assert np.max(np.abs(COUPLING - COUPLING.conj().T)) < 1e-10


def chain_level(S, index):
    H = np.zeros((3*NB, 3*NB), complex)
    for l in range(3):
        left = slice(l*NB, (l+1)*NB)
        H[left, left] = channel_matrix(l, S, well(S*X), NB)
        for k in range(3):
            right = slice(k*NB, (k+1)*NB)
            H[left, right] -= (KIN/S**2 * COUPLING[l, k]
                               * np.outer(basis(l, NB)[1], basis(k, NB)[1]))
    energy, vectors = np.linalg.eigh(H)
    c = vectors[:, index].reshape(3, NB)
    amplitude = np.array([basis(l, NB)[1] @ c[l] for l in range(3)])/S**1.5
    return energy[index], amplitude, np.sum(np.abs(c)**2, axis=1)


def secular_residual(E):
    D = np.array([integrate_wave(l, E, S0)[0] for l in range(3)])
    secular = np.diag((2*LVAL+1)*(D+LVAL+1)/(LVAL-D))
    secular = secular - (2*LVAL+1)[:, None]*TAIL
    return np.linalg.svd(secular, compute_uv=False)[-1]


print(f"Coupled chain: phase={PHASE:.1f} rad, S/spacing={RATIO:.1f}")
for index in (0, 1):
    E, amplitude, share = chain_level(S0, index)
    D = (COUPLING @ amplitude) / amplitude
    for l in range(3):
        ode_D = integrate_wave(l, E, S0)[0]
        assert abs(D[l] - ode_D) < 1e-5*(1+ode_D**2)
    assert secular_residual(E) < 1e-3*secular_residual(E+0.1)
    terms = np.array([surface_formula(l, D[l].real, S0,
                                      abs(amplitude[l])**2, E-well(S0))
                      for l in range(3)])
    numerical = -S0*derivative(lambda s: chain_level(s, index)[0],
                               S0, 0.004*S0)
    assert abs(terms.sum()-numerical) < 2e-6*(1+abs(numerical))
    print(f"band {index}: E={E:.5f} eV; s,p,d weights="
          + ", ".join(f"{v:.4f}" for v in share))
    print("  D_s,D_p,D_d = " + ", ".join(f"{v.real:.4f}" for v in D))
    print("  s,p,d 3P Omega = "
          + ", ".join(f"{v:.5f}" for v in terms) + " eV")
    print(f"  sum / energy difference = {terms.sum():.6f} / "
          f"{numerical:.6f} eV")

# Self-consistent model sphere: uniform-gas exchange, Perdew-Wang correlation.
CHARGE, CORE = 6.0, 0.05
LEVELS = ((0, 0.0, 1.0), (2, 0.0, 1.25), (2, -1.0, 1.25),
          (2, -2.0, 1.25), (2, -3.0, 1.25))


def exchange_correlation(density):
    n = np.maximum(density, 1e-9)
    rs = (3/(4*PI*n))**(1/3)/BOHR
    exchange = -0.75*E2*(3*n/PI)**(1/3)
    A, alpha = 0.0310907, 0.21370
    b1, b2, b3, b4 = 7.5957, 3.5876, 1.6382, 0.49294
    q0 = -2*A*(1+alpha*rs)
    q1 = 2*A*(b1*np.sqrt(rs)+b2*rs+b3*rs**1.5+b4*rs**2)
    dq1 = A*(b1/np.sqrt(rs)+2*b2+3*b3*np.sqrt(rs)+4*b4*rs)
    logarithm = np.log1p(1/q1)
    correlation = HARTREE*q0*logarithm
    slope = HARTREE*(-2*A*alpha*logarithm-q0*dq1/(q1**2+q1))
    return (exchange+correlation,
            4*exchange/3+correlation-rs*slope/3)


def hartree(density, S):
    inner = 4*PI*S**3*(CUMULATE @ (X**2*density))
    outer = 4*PI*S**2*(WX @ (X*density)-CUMULATE @ (X*density))
    return E2*(inner/(S*X)+outer)


def solve_sphere(S, strengths, levels=LEVELS, nb=NB, start=None,
                 targets=None):
    r, volume = S*X, 4*PI*S**3*WX*X**2
    gaussian = np.exp(-(r/CORE)**2)
    ion = -CHARGE*E2*erf(r/CORE)/r
    strengths = dict(strengths)
    density = (np.full(NQ, CHARGE/(4*PI*S**3/3)) if start is None
               else start/S**3)
    tolerance = 1e-4 if targets else 1e-8
    for _ in range(2500):
        _, mu = exchange_correlation(density)
        screening = hartree(density, S)+mu
        potential = {l: ion+strengths[l]*gaussian+screening
                     for l in strengths}
        matrix = {l: channel_matrix(l, S, potential[l], nb)
                  for l in strengths}
        states = [confined_level(l, D, S, matrix[l], nb)
                  for l, D, _ in levels]
        new = sum(occ*state[2]/(4*PI)
                  for (_, _, occ), state in zip(levels, states))
        change = volume @ np.abs(new-density)
        settled = True
        if targets:
            for l, (position, wanted) in targets.items():
                state = states[position]
                mean = volume @ (gaussian*state[2]/(4*PI))
                error = wanted-state[0]
                settled = settled and abs(error) < 0.01
                strengths[l] += np.clip(0.3*error/mean, -20, 20)
        if change < tolerance and settled:
            break
        density = density+0.25*(new-density)
    else:
        raise AssertionError("self-consistency was not reached")
    if targets:
        return strengths
    eps_new, _ = exchange_correlation(new)
    total = sum(occ*state[0] for (_, _, occ), state in zip(levels, states))
    total += volume @ (new*(-screening+0.5*hartree(new, S)+eps_new))
    surface_density = sum(occ*state[1]/(4*PI)
                          for (_, _, occ), state in zip(levels, states))
    eps_s, mu_s = exchange_correlation(surface_density)
    electrostatic = CHARGE*E2*(1-erf(S/CORE))/S
    rows, frozen, relativistic = [], 0.0, 0.0
    for (l, D, occ), (E, amp2, radial2) in zip(levels, states):
        core_edge = strengths[l]*np.exp(-(S/CORE)**2)
        local = E-electrostatic-core_edge-eps_s
        term = occ*surface_formula(l, D, S, amp2, local)
        frozen += occ*surface_formula(l, D, S, amp2, local+eps_s-mu_s)
        relativistic -= (occ*(volume @ ((E-potential[l])**2
                              * radial2/(4*PI)))/(2*REST))
        rows.append((l, D, occ, E, amp2, local, term))
    return dict(total=total, rows=rows, frozen=frozen, rel=relativistic,
                n=new*S**3, ns=surface_density, eps=eps_s, mu=mu_s,
                electrostatic=electrostatic,
                s=sum(row[6] for row in rows if row[0] == 0),
                d=sum(row[6] for row in rows if row[0] == 2))


fitted = solve_sphere(S0, {0: 100.0, 2: -100.0},
                      targets={0: (0, -6.0), 2: (4, -3.0)})
strength = {l: float(np.round(value)) for l, value in fitted.items()}
reference = solve_sphere(S0, strength)
assert abs(reference["rows"][0][3]+6) < 0.3
assert abs(reference["rows"][4][3]+3) < 0.3
omega = 4*PI*S0**3/3
to_gpa = GPA/(3*omega)
print(f"Model: charge={CHARGE:.0f} e, core={CORE:.3f} nm, S={S0:.3f} nm")
print(f"s,d core strengths = {strength[0]:.0f}, {strength[2]:.0f} eV; "
      f"Omega={omega:.6f} nm^3")
print(f"surface density={reference['ns']:.3f} nm^-3; eps_xc,mu_xc="
      f"{reference['eps']:.4f}, {reference['mu']:.4f} eV")
print(f"surface electrostatic energy={reference['electrostatic']:.6f} eV")
print("l,D,occupation: E(eV), R(S)^2(nm^-3), K(eV), P(GPa)")
for l, D, occ, E, amp2, local, term in reference["rows"]:
    print(f"{l},{D:4.1f},{occ:.2f}: {E:8.4f}, {amp2:10.3f}, "
          f"{local:8.4f}, {term*to_gpa:9.3f}")

for S in (0.13, S0):
    center = solve_sphere(S, strength, start=reference["n"])

    def energies(s):
        result = solve_sphere(s, strength, start=center["n"])
        return np.array([result["total"], result["rel"]])

    numerical, relativity = -S*derivative(energies, S, 0.004*S)
    formula = center["s"]+center["d"]
    assert abs(formula-numerical) < 1e-3
    assert abs(center["frozen"]-numerical) > 0.1
    print(f"S={S:.3f} nm: 3P Omega formula / energy difference = "
          f"{formula:.5f} / {numerical:.5f} eV")
print(f"frozen-potential sum alone at 0.15 nm = "
      f"{reference['frozen']*to_gpa:.3f} GPa")

print("S(nm): P_s, P_d, P_total (GPa), total energy (eV)")
for S in (0.13, 0.14, 0.15, 0.16, 0.17):
    result = solve_sphere(S, strength, start=reference["n"])
    factor = GPA/(4*PI*S**3)
    print(f"{S:.2f}: {result['s']*factor:9.3f}, {result['d']*factor:9.3f}, "
          f"{(result['s']+result['d'])*factor:9.3f}, {result['total']:.5f}")

# Basis convergence and sizes of effects outside the model.
larger = solve_sphere(S0, strength, nb=30, start=reference["n"])
pressure = (reference["s"]+reference["d"])*to_gpa
basis_shift = (larger["s"]+larger["d"])*to_gpa-pressure
assert abs(basis_shift) < 0.01
single = solve_sphere(S0, strength,
                      levels=((0, 0.0, 1.0), (2, -1.5, 5.0)),
                      start=reference["n"])
sampling_shift = (single["s"]+single["d"])*to_gpa-pressure


def bcc_constant(eta):
    """Electrostatic energy times S/e^2 for unit charges on a bcc lattice."""
    a = np.arange(-8, 9)
    points = np.array(np.meshgrid(a, a, a)).reshape(3, -1).T
    R = np.linalg.norm(np.vstack((points, points+0.5)), axis=1)
    R = R[R > 1e-12]
    G = points[(points.sum(axis=1) % 2 == 0) & np.any(points != 0, axis=1)]
    G2 = (2*PI)**2*np.sum(G**2, axis=1)
    cell = 0.5
    energy = 0.5*(np.sum(erfc(eta*R)/R)
                  + 4*PI/cell*np.sum(np.exp(-G2/(4*eta**2))/G2)
                  - 2*eta/np.sqrt(PI)-PI/(cell*eta**2))
    return energy*(3*cell/(4*PI))**(1/3)


madelung = bcc_constant(3.0)
assert abs(madelung-bcc_constant(2.5)) < 1e-10
effective_charge = reference["ns"]*omega
shape = (madelung+0.9)*effective_charge**2*E2/S0*to_gpa
temperature, grueneisen, state_density = 300.0, 2.0, 2.0
kT = const.k*temperature/const.e
lattice_pressure = 3*kT*grueneisen/omega*GPA
electron_pressure = (2/3)*(PI**2/6)*state_density*kT**2/omega*GPA
print(f"basis 24 to 30 shift = {basis_shift:.3e} GPa")
print(f"one d level at D=-1.5: pressure shift = {sampling_shift:.3f} GPa")
print(f"bcc constant={madelung:.6f}; surface charge="
      f"{effective_charge:.4f} e; cell-shape P at fixed charge={shape:.3f} GPa")
print(f"mass-velocity pressure in soft model = {relativity*to_gpa:.4f} GPa")
print(f"chosen T={temperature:.0f} K, Grueneisen={grueneisen:.1f}, "
      f"state density={state_density:.1f}/eV")
print(f"thermal pressure: lattice={lattice_pressure:.3f}, "
      f"electrons={electron_pressure:.5f} GPa")
print("done: every assertion held")
```

Printed output:

```
hbar^2/2m = 0.038100 eV nm^2; e^2 = 1.439965 eV nm
Frozen well -20 exp[-(r/0.08 nm)^2] eV, S=0.15 nm
l, D, level: E (eV), 3P Omega formula / difference (eV)
0,   0, 0:   -4.2549,   -8.69257 /   -8.69257
0,  -1, 1:   28.5555,   66.28648 /   66.28648
1,  -2, 0:   12.9074,   23.57080 /   23.57080
2,   0, 0:   16.6788,   29.44871 /   29.44871
2,  -3, 0:   31.0882,   58.69145 /   58.69145
2, -50, 0:   49.0267,   96.16460 /   96.16460
3,   1, 0:   23.5952,   43.07115 /   43.07115
Coupled chain: phase=1.1 rad, S/spacing=0.5
band 0: E=-0.99796 eV; s,p,d weights=0.9682, 0.0313, 0.0004
  D_s,D_p,D_d = -1.0296, 0.8275, 1.9420
  s,p,d 3P Omega = -0.49186, -0.17229, -0.00258 eV
  sum / energy difference = -0.666731 / -0.666731 eV
band 1: E=15.98917 eV; s,p,d weights=0.0976, 0.8142, 0.0882
  D_s,D_p,D_d = 2.6063, -3.2654, 0.0971
  s,p,d 3P Omega = 4.28128, 24.64187, 2.47425 eV
  sum / energy difference = 31.397412 / 31.397412 eV
Model: charge=6 e, core=0.050 nm, S=0.150 nm
s,d core strengths = 437, -238 eV; Omega=0.014137 nm^3
surface density=184.096 nm^-3; eps_xc,mu_xc=-7.2515, -9.4502 eV
surface electrostatic energy=0.001272 eV
l,D,occupation: E(eV), R(S)^2(nm^-3), K(eV), P(GPa)
0, 0.0,1.00:  -6.0157,   1177.822,   1.1806,    17.729
2, 0.0,1.25:  -6.5538,    421.045,   0.7258,   -63.305
2,-1.0,1.25:  -4.7291,    239.280,   2.5505,   -29.018
2,-2.0,1.25:  -3.6489,    148.604,   3.6308,    -7.443
2,-3.0,1.25:  -2.9530,     99.549,   4.3266,     6.864
S=0.130 nm: 3P Omega formula / energy difference = -4.27178 / -4.27178 eV
S=0.150 nm: 3P Omega formula / energy difference = -19.89906 / -19.89906 eV
frozen-potential sum alone at 0.15 nm = -10.322 GPa
S(nm): P_s, P_d, P_total (GPa), total energy (eV)
0.13:   154.378,  -179.168,   -24.790, -268.55656
0.14:    61.134,  -130.134,   -69.000, -267.80920
0.15:    17.729,   -92.902,   -75.173, -266.58843
0.16:    -1.637,   -65.946,   -67.584, -265.23335
0.17:    -9.565,   -46.734,   -56.299, -263.91089
basis 24 to 30 shift = 1.976e-07 GPa
one d level at D=-1.5: pressure shift = 26.493 GPa
bcc constant=-0.895929; surface charge=2.6026 e; cell-shape P at fixed charge=1.000 GPa
mass-velocity pressure in soft model = 0.0176 GPa
chosen T=300 K, Grueneisen=2.0, state density=2.0/eV
thermal pressure: lattice=1.758, electrons=0.01661 GPa
done: every assertion held
```
